# Event times on a temperature ramp and the frozen-rate delay: verification in Python

```python
# Result under test: for rates k_i = nu_i exp(-E_i/(kB T)) on a ramp T = T0 + beta*s,
# the waiting time tau solves H(tau) = xi, with H the time integral of the total
# rate R and xi a unit exponential variate.  Freezing R at R0 = R(T0) gives xi/R0.
# If ln R is concave in s, the delay xi/R0 - tau lies between 0 and
# [eps*xi - ln(1+eps*xi)]/a, where a = d ln R/ds at the start and eps = a/R0.
# Over many small-eps steps the frozen chain loses about ln(R_end/R_start) events.
# Units: energy eV, temperature K, time s, rate 1/s, ramp rate K/s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1, expn

KB = const.k / const.e
PREFACTORS = np.array([1.0e13, 3.0e13])
BARRIERS = np.array([0.80, 0.90])
rng = np.random.default_rng(12345)


def channel_rates(temp):
    temp = np.asarray(temp, dtype=float)
    return np.array([nu * np.exp(-en / (KB * temp))
                     for nu, en in zip(PREFACTORS, BARRIERS)])


def total_rate(temp):
    return channel_rates(temp).sum(axis=0)


def barrier_moments(temp):
    weights = channel_rates(temp) / total_rate(temp)
    mean = weights @ BARRIERS
    return mean, weights @ (BARRIERS - mean) ** 2


def log_slope(temp, beta):
    return beta * barrier_moments(temp)[0] / (KB * temp ** 2)


def primitive(temp, beta):
    return sum(nu / beta * temp * expn(2, en / (KB * temp))
               for nu, en in zip(PREFACTORS, BARRIERS))


def integrated_rate(start, wait, beta):
    return primitive(start + beta * wait, beta) - primitive(start, beta)


def sample_wait(start, xi, beta):
    """Solve H(wait) = xi by Newton iteration on ln H; also return iterates."""
    slope, rate0 = log_slope(start, beta), total_rate(start)
    wait = np.log1p(slope * xi / rate0) / slope
    history = [wait]
    for _ in range(30):
        hazard = integrated_rate(start, wait, beta)
        step = hazard / total_rate(start + beta * wait) * np.log(xi / hazard)
        wait = wait + step
        history.append(wait)
        if np.max(np.abs(step)) < 1e-10:
            return wait, history
    raise RuntimeError("Newton iteration did not converge")


def mean_wait(start, beta):
    """Mean wait as the integral of the survival probability."""
    upper = float(sample_wait(start, 40.0, beta)[0])
    return quad(lambda s: np.exp(-integrated_rate(start, s, beta)),
                0, upper, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


beta = 1.0
print(f"Ramp rate: {beta:.2f} K/s")
for i in range(2):
    print(f"Channel {i + 1}: barrier {BARRIERS[i]:.2f} eV, "
          f"prefactor {PREFACTORS[i]:.1e} 1/s")

# Slope and curvature of ln R against finite differences, and concavity.
for temp in (280.0, 300.0, 320.0, 345.0):
    mean_e, var_e = barrier_moments(temp)
    h = 0.05
    left, mid, right = np.log(total_rate(np.array([temp - h, temp, temp + h])))
    curvature = -2 * mean_e / (KB * temp ** 3) + var_e / (KB ** 2 * temp ** 4)
    assert abs((right - left) / (2 * h) / log_slope(temp, 1.0) - 1) < 1e-5
    assert abs((right - 2 * mid + left) / h ** 2 / curvature - 1) < 1e-3
# The variance cannot exceed a quarter of the squared barrier spread.
assert np.ptp(BARRIERS) ** 2 / 4 < 2 * BARRIERS.min() * KB * 280.0
mean_e, var_e = barrier_moments(280.0)
print(f"Barrier variance at 280 K: {var_e:.3e} eV^2")
print(f"Concavity limit 2<E>kT at 280 K: {2 * mean_e * KB * 280:.3e} eV^2")

# One draw: closed integral and Newton root against direct quadrature.
start, u = 280.0, 0.30
xi = -np.log(u)
rate0, slope = float(total_rate(start)), log_slope(start, beta)


def hazard_by_quadrature(wait):
    return quad(lambda s: float(total_rate(start + beta * s)), 0, wait,
                epsabs=1e-13, epsrel=1e-12)[0]


for wait in (1.0, 10.0, 40.0):
    assert abs(integrated_rate(start, wait, beta)
               / hazard_by_quadrature(wait) - 1) < 1e-9
wait, history = sample_wait(start, xi, beta)
root = brentq(lambda s: hazard_by_quadrature(s) - xi, 0, xi / rate0, xtol=1e-12)
assert abs(wait - root) < 1e-8
print(f"Single draw: start {start:.0f} K, u = {u:.2f}, xi = {xi:.5f}")
print(f"  R0 = {rate0:.5f} 1/s, a = {slope:.5f} 1/s, eps = {slope / rate0:.4f}")
for i, value in enumerate(history[:4]):
    print(f"  Newton iterate {i}: {value:.8f} s")
print(f"  correct wait {wait:.4f} s, event temperature {start + beta * wait:.3f} K")
print(f"  integrated rate at that wait: {integrated_rate(start, wait, beta):.6f}")
print(f"  frozen wait {xi / rate0:.4f} s, delay {xi / rate0 - wait:.4f} s")
bound = (slope * xi / rate0 - np.log1p(slope * xi / rate0)) / slope
print(f"  logarithmic upper bound on delay {bound:.4f} s")
print(f"  quadratic upper bound on delay {slope * xi**2 / (2 * rate0**2):.4f} s")

# Sampled survival and channel shares against the master equation.
count = 200000
draws = rng.exponential(size=count)
waits, _ = sample_wait(start, draws, beta)


def master_equation(s, y):
    k = channel_rates(start + beta * s)
    return [-k.sum() * y[0], k[0] * y[0], k[1] * y[0]]


times = np.array([5.0, 10.0, 15.0, 60.0])
solution = solve_ivp(master_equation, (0, 60), [1, 0, 0], t_eval=times,
                     method="LSODA", rtol=1e-9, atol=1e-12).y
print(f"Sampled events for distribution test: {count}")
for i in range(3):
    sampled = np.mean(waits > times[i])
    assert abs(sampled - solution[0, i]) < 0.006  # over five standard errors
    print(f"  survival at {times[i]:.0f} s: sampled {sampled:.4f}, "
          f"master equation {solution[0, i]:.4f}")
event_rates = channel_rates(start + beta * waits)
hard = rng.random(count) < event_rates[1] / event_rates.sum(axis=0)
hard_share = solution[2, -1]
frozen_share = float(channel_rates(start)[1] / rate0)
assert abs(hard.mean() - hard_share) < 0.003
assert hard_share - frozen_share > 0.003
print(f"  channel 2 share: sampled {hard.mean():.4f}, "
      f"master equation {hard_share:.4f}, frozen {frozen_share:.4f}")
assert abs(waits.mean() - mean_wait(start, beta)) < 0.08

# Delay bounds draw by draw, Newton monotonicity, and mean delays.
print("Mean waits for three starting temperatures:")
for start_t in (280.0, 300.0, 320.0):
    r0, a = float(total_rate(start_t)), log_slope(start_t, beta)
    eps = a / r0
    sample = rng.exponential(size=20000)
    tau, path = sample_wait(start_t, sample, beta)
    delay = sample / r0 - tau
    log_bound = (eps * sample - np.log1p(eps * sample)) / a
    assert np.all(delay >= -1e-9)
    assert np.all(delay <= log_bound + 1e-9)
    assert np.all(log_bound <= a * sample ** 2 / (2 * r0 ** 2) + 1e-9)
    assert all(np.all(new - old >= -1e-9) for old, new in zip(path, path[1:]))
    exact_mean = mean_wait(start_t, beta)
    model_mean = np.exp(1 / eps) * exp1(1 / eps) / a
    assert abs(model_mean / exact_mean - 1) < 0.04
    assert 0 < 1 / r0 - exact_mean < a / r0 ** 2
    print(f"  {start_t:.0f} K: R0 {r0:.5f} 1/s, a {a:.5f} 1/s, eps {eps:.4f}")
    print(f"    correct {exact_mean:.4f} s, exponential model {model_mean:.4f} s, "
          f"frozen {1 / r0:.4f} s")
    print(f"    mean delay {1 / r0 - exact_mean:.4f} s, "
          f"small-eps estimate {a / r0**2:.4f} s")
crossover = brentq(lambda t: log_slope(t, beta) / float(total_rate(t)) - 1, 270, 320)
print(f"Start temperature where eps = 1: {crossover:.2f} K")

# Small-eps limit tested by slowing the ramp.
for slow_beta in (1.0, 0.1):
    r0, a = float(total_rate(320.0)), log_slope(320.0, slow_beta)
    ratio = (1 / r0 - mean_wait(320.0, slow_beta)) * r0 ** 2 / a
    assert abs(ratio - 1) < 3 * a / r0
    print(f"320 K, ramp {slow_beta:.1f} K/s: mean delay / (a/R0^2) = {ratio:.4f}")

# Accumulated event deficit and time lag, using the same variates in both clocks.
chain_start, chain_end, walkers, event_number = 320.0, 345.0, 20000, 150
log_ratio = float(np.log(total_rate(chain_end) / total_rate(chain_start)))
print(f"Chain {chain_start:.0f} to {chain_end:.0f} K, {walkers} walkers: "
      f"ln(R_end/R_start) = {log_ratio:.4f}")
deficits = []
for chain_beta in (1.0, 0.5):
    duration = (chain_end - chain_start) / chain_beta
    hazard_end = float(integrated_rate(chain_start, duration, chain_beta))
    clock, gamma = np.zeros(walkers), np.zeros(walkers)
    difference = np.zeros(walkers)
    number = 0
    while clock.min() <= duration or gamma.min() <= hazard_end:
        variate = rng.exponential(size=walkers)
        clock += variate / total_rate(chain_start + chain_beta * clock)
        gamma += variate
        difference += (gamma <= hazard_end).astype(float) - (clock <= duration)
        number += 1
        if number == event_number and chain_beta == 1.0:
            correct_clock, _ = sample_wait(chain_start, gamma, chain_beta)
            lag = float(np.mean(clock - correct_clock))
    deficit = difference.mean()
    error = difference.std() / np.sqrt(walkers)
    assert abs(deficit - log_ratio) < 0.12  # finite-eps and sampling corrections
    deficits.append(deficit)
    print(f"  ramp {chain_beta:.1f} K/s: expected correct events {hazard_end:.2f}, "
          f"deficit {deficit:.3f} +/- {error:.3f}")
    if chain_beta == 1.0:
        hop_count = hazard_end
assert abs(deficits[0] - deficits[1]) < 0.12
typical_wait = float(sample_wait(chain_start, float(event_number), 1.0)[0])
rate_n = float(total_rate(chain_start + typical_wait))
lag_formula = np.log(rate_n / float(total_rate(chain_start))) / rate_n
assert abs(lag / lag_formula - 1) < 0.10
print(f"  event {event_number} at 1 K/s: mean lag {lag:.4f} s, "
      f"formula {lag_formula:.4f} s")

# Neglected effects at 300 K, with rough GaAs values and assumed charge 2e.
temp, charge, permittivity = 300.0, 2, 12.9
hop_nm, acceptors_cm3, surface_volts = 0.40, 1.0e16, 0.70
thermal = KB * temp
coulomb_m = charge * const.e ** 2 / (4 * np.pi * const.epsilon_0 * permittivity
                                     * const.k * temp)
density = acceptors_cm3 * 1e6
captured = 1 - np.exp(-4 * np.pi / 3 * density * coulomb_m ** 3)
field = np.sqrt(2 * const.e * density * surface_volts
                / (const.epsilon_0 * permittivity))
field_shift = charge * field * hop_nm * 1e-9 / 2
wigner = (const.h * PREFACTORS[0] / (const.k * temp)) ** 2 / 24
print(f"Neglect inputs: charge {charge} e, relative permittivity {permittivity:.1f}, "
      f"hop {hop_nm:.2f} nm")
print(f"  acceptors {acceptors_cm3:.1e} cm^-3, surface potential {surface_volts:.2f} V")
print(f"  rate factor for 0.05 eV barrier error: {np.exp(0.05 / thermal):.2f}")
print(f"  rate change for 1 K thermometer error: "
      f"{100 * (total_rate(temp + 1) / total_rate(temp) - 1):.1f} %")
print(f"  slope change for prefactor proportional to T: "
      f"{100 * thermal / barrier_moments(temp)[0]:.1f} %")
print(f"  Wigner tunnelling correction, barrier frequency 1e13 Hz: {100 * wigner:.1f} %")
print(f"  peak depletion field: {field / 1e8:.4f} MV/cm")
print(f"  field effect on opposed-hop total rate: "
      f"{100 * (np.cosh(field_shift / thermal) - 1):.2f} %")
print(f"  Coulomb capture radius {coulomb_m * 1e9:.2f} nm, "
      f"fraction initially inside {100 * captured:.2f} %")
print(f"  rms random-walk distance in 1 K/s chain: {hop_nm * np.sqrt(hop_count):.2f} nm")
print("success")
```

Printed output:

```
Ramp rate: 1.00 K/s
Channel 1: barrier 0.80 eV, prefactor 1.0e+13 1/s
Channel 2: barrier 0.90 eV, prefactor 3.0e+13 1/s
Barrier variance at 280 K: 4.334e-04 eV^2
Concavity limit 2<E>kT at 280 K: 3.882e-02 eV^2
Single draw: start 280 K, u = 0.30, xi = 1.20397
  R0 = 0.04176 1/s, a = 0.11909 1/s, eps = 2.8513
  Newton iterate 0: 12.50413427 s
  Newton iterate 1: 12.69887930 s
  Newton iterate 2: 12.69962396 s
  Newton iterate 3: 12.69962397 s
  correct wait 12.6996 s, event temperature 292.700 K
  integrated rate at that wait: 1.203973
  frozen wait 28.8274 s, delay 16.1278 s
  logarithmic upper bound on delay 16.3233 s
  quadratic upper bound on delay 49.4812 s
Sampled events for distribution test: 200000
  survival at 5 s: sampled 0.7530, master equation 0.7526
  survival at 10 s: sampled 0.4525, master equation 0.4543
  survival at 15 s: sampled 0.1880, master equation 0.1886
  channel 2 share: sampled 0.0516, master equation 0.0518, frozen 0.0454
Mean waits for three starting temperatures:
  280 K: R0 0.04176 1/s, a 0.11909 1/s, eps 2.8513
    correct 9.6172 s, exponential model 9.4538 s, frozen 23.9436 s
    mean delay 14.3264 s, small-eps estimate 68.2711 s
  300 K: R0 0.38637 1/s, a 0.10391 1/s, eps 0.2689
    correct 2.1155 s, exponential model 2.1118 s, frozen 2.5882 s
    mean delay 0.4728 s, small-eps estimate 0.6961 s
  320 K: R0 2.71589 1/s, a 0.09150 1/s, eps 0.0337
    correct 0.3566 s, exponential model 0.3566 s, frozen 0.3682 s
    mean delay 0.0116 s, small-eps estimate 0.0124 s
Start temperature where eps = 1: 288.55 K
320 K, ramp 1.0 K/s: mean delay / (a/R0^2) = 0.9368
320 K, ramp 0.1 K/s: mean delay / (a/R0^2) = 0.9931
Chain 320 to 345 K, 20000 walkers: ln(R_end/R_start) = 2.1242
  ramp 1.0 K/s: expected correct events 241.25, deficit 2.139 +/- 0.011
  ramp 0.5 K/s: expected correct events 482.50, deficit 2.134 +/- 0.010
  event 150 at 1 K/s: mean lag 0.1138 s, formula 0.1126 s
Neglect inputs: charge 2 e, relative permittivity 12.9, hop 0.40 nm
  acceptors 1.0e+16 cm^-3, surface potential 0.70 V
  rate factor for 0.05 eV barrier error: 6.92
  rate change for 1 K thermometer error: 10.9 %
  slope change for prefactor proportional to T: 3.2 %
  Wigner tunnelling correction, barrier frequency 1e13 Hz: 10.7 %
  peak depletion field: 0.0443 MV/cm
  field effect on opposed-hop total rate: 0.24 %
  Coulomb capture radius 8.64 nm, fraction initially inside 2.66 %
  rms random-walk distance in 1 K/s chain: 6.21 nm
success
```
